# Anodic-film thickness from one ellipsometric pair by a quadratic: verification in Python

```python
# Result under test: for a film between ambient and substrate, the ratio
# rho = tan(psi) exp(i Delta) = r_p/r_s fixes X = exp(-2 i k0 q1 d) through a
# quadratic; a transparent film has |X| = 1 and d is known modulo
# D = lambda/(2 q1), q1 = sqrt(N1^2 - N0^2 sin^2 phi), k0 = 2 pi/lambda.
# Time factor exp(+i omega t), complex index N = n - i k, lengths in nm.
# a, b: p coefficients of the upper and lower interface; c, ds: the s ones.
import numpy as np

WAVELENGTH = 632.8
K0 = 2 * np.pi / WAVELENGTH


def field_matching(pol, indices, thicknesses, phi):
    """Reflection amplitude from continuity of the tangential fields."""
    eps = np.array(indices, complex) ** 2
    q = K0 * np.sqrt(eps - eps[0] * np.sin(phi) ** 2)
    g = q if pol == "s" else q / eps
    size = 2 * len(thicknesses) + 2
    matrix = np.zeros((size, size), complex)
    source = np.zeros(size, complex)
    for j in range(len(indices) - 1):
        depth = 0.0 if j == 0 else thicknesses[j - 1]
        down, up = np.exp(-1j * q[j] * depth), np.exp(1j * q[j] * depth)
        if j == 0:
            source[0], source[1] = -1, -g[0]
        else:
            matrix[2 * j, 2 * j - 1] = down
            matrix[2 * j + 1, 2 * j - 1] = g[j] * down
        matrix[2 * j, 2 * j] = up
        matrix[2 * j + 1, 2 * j] = -g[j] * up
        matrix[2 * j, 2 * j + 1] = -1
        matrix[2 * j + 1, 2 * j + 1] = -g[j + 1]
        if j + 1 < len(indices) - 1:
            matrix[2 * j, 2 * j + 2] = -1
            matrix[2 * j + 1, 2 * j + 2] = g[j + 1]
    return np.linalg.solve(matrix, source)[0]


def measured_rho(indices, thicknesses, phi):
    return (field_matching("p", indices, thicknesses, phi)
            / field_matching("s", indices, thicknesses, phi))


def angles(rho):
    return np.degrees(np.arctan(abs(rho))), np.degrees(np.angle(rho)) % 360


def from_angles(psi, delta):
    return np.tan(np.radians(psi)) * np.exp(1j * np.radians(delta))


def coefficients(n0, n1, n2, phi):
    n = np.array([n0, n1, n2], complex)
    q = np.sqrt(n ** 2 - (n0 * np.sin(phi)) ** 2)
    out = []
    for i in (0, 1):
        u, v = n[i + 1] ** 2 * q[i], n[i] ** 2 * q[i + 1]
        out += [(u - v) / (u + v), (q[i] - q[i + 1]) / (q[i] + q[i + 1])]
    a, c, b, ds = out
    return (a, b, c, ds), q[1]


def quadratic(rho, coef):
    a, b, c, ds = coef
    return (b * ds * (rho * a - c),
            rho * (ds + a * b * c) - (b + a * c * ds), rho * c - a)


def both_roots(rho, coef):
    A, B, C = quadratic(rho, coef)
    R = np.sqrt(B * B - 4 * A * C + 0j)
    if (np.conj(B) * R).real < 0:
        R = -R
    S = -(B + R) / 2
    return sorted((S / A, C / S), key=lambda x: abs(np.log(abs(x))))


def reduced_thickness(X, q1):
    return (-np.angle(X)) % (2 * np.pi) / (2 * K0 * q1.real)


def partner_terms(coef):
    a, b, c, ds = coef
    e01 = b * c * (1 - a * a) - a * ds * (1 - c * c)
    e02 = b * ds * (c * c - a * a)
    e12 = b * ds * (c * ds * (1 - a * a) - a * b * (1 - c * c))
    return e01, e02, e12


def partner(X, coef):
    e01, e02, e12 = partner_terms(coef)
    return -(e01 + e02 * X) / (e02 + e12 * X)


def crossing_pair(coef):
    """Two unit-modulus X with the same rho, or None."""
    e01, e02, e12 = partner_terms(coef)
    G = np.conj(e01) * e02 - np.conj(e02) * e12
    ratio = (abs(e12) ** 2 - abs(e01) ** 2) / (2 * abs(G))
    if abs(ratio) >= 1:
        return None
    half = np.arccos(ratio)
    return [np.exp(1j * (s * half - np.angle(G))) for s in (1, -1)]


def slopes(X, coef, q1):
    """Thickness change in nm per degree of psi and per degree of Delta."""
    a, b, c, ds = coef
    den = c + (ds + a * b * c) * X + a * b * ds * X ** 2
    rho = (a + (b + a * c * ds) * X + b * c * ds * X ** 2) / den
    A, B, _ = quadratic(rho, coef)
    gain = -den * rho / ((2 * A * X + B) * X)
    psi = np.arctan(abs(rho))
    scale = -np.pi / 180 / (2 * K0 * q1.real)
    return scale * (gain * 2 / np.sin(2 * psi)).imag, scale * (1j * gain).imag


def count_self_crossings(indices, phi, period, points=720):
    """Geometric count on the closed polygon rho(d) over one period."""
    d = period * (np.arange(points) / points + 0.1373 / points)
    z = np.array([measured_rho(indices, [x], phi) for x in d])
    w = np.roll(z, -1)

    def side(p, r, t):
        return np.sign((np.conj(r - p) * (t - p)).imag)
    P, Q, U, V = z[:, None], w[:, None], z[None, :], w[None, :]
    hit = (side(P, Q, U) * side(P, Q, V) < 0) & (side(U, V, P) * side(U, V, Q) < 0)
    i, j = np.nonzero(np.triu(hit, 2))
    return int(np.sum(~((i == 0) & (j == points - 1))))


# Random transparent films on absorbing substrates
rng = np.random.default_rng(7)
worst_random = 0.0
for _ in range(200):
    phi_r, n1_r = np.radians(rng.uniform(50, 80)), rng.uniform(1.4, 2.6)
    n2_r = rng.uniform(0.5, 4) - 1j * rng.uniform(1, 6)
    coef_r, q_r = coefficients(1.0, n1_r, n2_r, phi_r)
    D_r = WAVELENGTH / (2 * q_r.real)
    d_r = rng.uniform(0, 3) * D_r
    X_r, Y_r = both_roots(measured_rho([1, n1_r, n2_r], [d_r], phi_r), coef_r)
    listed = reduced_thickness(X_r, q_r) + D_r * np.arange(-1, 5)
    worst_random = max(worst_random, np.min(abs(listed - d_r)))
    assert abs(Y_r - partner(X_r, coef_r)) < 1e-5 * (1 + abs(Y_r))
assert worst_random < 1e-5

# Worked example: barrier oxide on aluminium, rough typical values
phi, n1, n2, d_true = np.radians(70.0), 1.65, 1.4 - 7.6j, 340.0
volts, field, field_spread = 260.0, 7.5, 0.10
coef, q1 = coefficients(1.0, n1, n2, phi)
D = WAVELENGTH / (2 * q1.real)
exact_rho = measured_rho([1, n1, n2], [d_true], phi)
psi, delta = (round(float(x), 2) for x in angles(exact_rho))
rho = from_angles(psi, delta)
X, Y = both_roots(rho, coef)
d0 = reduced_thickness(X, q1)
candidates = d0 + D * np.arange(3)
for d in candidates:
    assert abs(measured_rho([1, n1, n2], [d], phi)
               - measured_rho([1, n1, n2], [d0], phi)) < 1e-9
gauge = volts / (field * 1e6) * 1e7
low, high = gauge / (1 + field_spread), gauge / (1 - field_spread)
kept = [d for d in candidates if low < d < high]
assert len(kept) == 1

# Error slopes against repeated inversion
X_exact = both_roots(exact_rho, coef)[0]
s_psi, s_delta = slopes(X_exact, coef, q1)
p0, t0 = angles(exact_rho)
h = 1e-4
for dp, dt, slope in ((h, 0, s_psi), (0, h, s_delta)):
    plus = reduced_thickness(both_roots(from_angles(p0 + dp, t0 + dt), coef)[0], q1)
    minus = reduced_thickness(both_roots(from_angles(p0 - dp, t0 - dt), coef)[0], q1)
    assert abs((plus - minus) / (2 * h) - slope) < 1e-4 * (1 + abs(slope))
rounding_bound = 0.005 * (abs(s_psi) + abs(s_delta))
assert abs(kept[0] - d_true) < 1.05 * rounding_bound + 1e-6

# Behaviour over one whole period
grid = D * np.arange(3600) / 3600
circle = np.exp(-2j * K0 * q1.real * grid)
partner_modulus = abs(partner(circle, coef))
nearest = np.argmin(abs(np.log(partner_modulus)))
g_psi, g_delta = slopes(circle, coef, q1)
err_grid = 0.02 * abs(g_psi) + 0.05 * abs(g_delta)
err_here = 0.02 * abs(s_psi) + 0.05 * abs(s_delta)

# Self-crossing criterion: a case without and a case with a crossing
assert crossing_pair(coef) is None
count_al = count_self_crossings([1, n1, n2], phi, D)
assert count_al == 0
phi_x, stack_x = np.radians(25.0), [1.33, 2.0, 1.0]
coef_x, q_x = coefficients(*stack_x, phi_x)
D_x = WAVELENGTH / (2 * q_x.real)
pair = crossing_pair(coef_x)
assert pair is not None
d_pair = sorted(reduced_thickness(x, q_x) for x in pair)
rho_pair = [measured_rho(stack_x, [d], phi_x) for d in d_pair]
assert abs(rho_pair[0] - rho_pair[1]) < 1e-9 and d_pair[1] - d_pair[0] > 1
count_x = count_self_crossings(stack_x, phi_x, D_x)
assert count_x == 1
scan_total = scan_cross = 0
for n_re in np.linspace(0.5, 4, 8):
    for k_im in np.linspace(1, 8, 8):
        for film in (1.4, 1.7, 2.0, 2.3, 2.6):
            for deg in (50, 60, 70, 80):
                cf, _ = coefficients(1.0, film, n_re - 1j * k_im, np.radians(deg))
                scan_total += 1
                scan_cross += crossing_pair(cf) is not None

# Lossless totally reflecting substrate: every point is doubly covered
coef_m, _ = coefficients(1.0, n1, -7.6j, phi)
mirror_dev = np.max(abs(abs(partner(circle, coef_m)) - 1))
assert mirror_dev < 1e-9

# Absorbing film: only the true order has a real thickness
k_film = 0.01
n1_abs = n1 - 1j * k_film
coef_a, q_a = coefficients(1.0, n1_abs, n2, phi)


def complex_orders(root):
    theta = (-np.angle(root)) % (2 * np.pi)
    return (theta + 1j * np.log(abs(root)) + 2 * np.pi * np.arange(3)) / (2 * K0 * q_a)


rho_a = measured_rho([1, n1_abs, n2], [d_true], phi)
orders = np.concatenate([complex_orders(r) for r in both_roots(rho_a, coef_a)])
best = orders[np.argmin(abs(orders.imag))]
assert abs(best - d_true) < 1e-6
rho_a_rounded = from_angles(*(round(float(x), 2) for x in angles(rho_a)))
orders_r = [complex_orders(r) for r in both_roots(rho_a_rounded, coef_a)]

# Neglected effects: less ideal data, ideal inversion
s_eps = n1 ** 2 + 1
n_rough = np.sqrt((s_eps + np.sqrt(s_eps ** 2 + 32 * n1 ** 2)) / 8)
effects = [
    ("film index 1.66", [1, 1.66, n2], [d_true], phi),
    ("metal index 1.5-7.4i", [1, n1, 1.5 - 7.4j], [d_true], phi),
    ("angle 70.05 deg", [1, n1, n2], [d_true], np.radians(70.05)),
    ("film k = 0.001", [1, n1 - 0.001j, n2], [d_true], phi),
    ("outer 40% n=1.63, inner n=1.66", [1, 1.63, 1.66, n2],
     [0.4 * d_true, 0.6 * d_true], phi),
    ("2 nm half-void rough layer", [1, n_rough, n1, n2], [2.0, d_true - 1.0], phi)]

print(f"random films: worst thickness error {worst_random:.1e} nm")
print(f"wavelength {WAVELENGTH} nm, angle {np.degrees(phi):.1f} deg, film n {n1}, metal N {n2}")
print(f"q1 = {q1.real:.5f}, period D = {D:.3f} nm")
for name, value in zip(("a=r01p", "b=r12p", "c=r01s", "ds=r12s"), coef):
    print(f"{name} = {value:.5f}")
bare = angles(measured_rho([1, n2], [], phi))
print(f"bare metal: psi {bare[0]:.2f} deg, Delta {bare[1]:.2f} deg")
print(f"input pair: psi {psi:.2f} deg, Delta {delta:.2f} deg, rho = {rho:.5f}")
print("A, B, C = " + ", ".join(f"{v:.5f}" for v in quadratic(rho, coef)))
for name, r in (("chosen", X), ("rejected", Y)):
    print(f"{name} root {r:.5f}, modulus {abs(r):.5f}, arg {np.degrees(np.angle(r)):.3f} deg,"
          f" reduced d {reduced_thickness(r, q1):.3f} nm")
phi2 = np.radians(60.0)
for m, d in enumerate(candidates):
    p2, t2 = angles(measured_rho([1, n1, n2], [d], phi2))
    print(f"m={m}: d {d:.3f} nm, field {volts / d * 10:.2f} MV/cm,"
          f" at 60 deg psi {p2:.2f}, Delta {t2:.2f} deg")
print(f"gauge: {volts:.0f} V at {field} MV/cm -> {gauge:.1f} nm, window {low:.1f} to {high:.1f} nm")
print(f"kept {kept[0]:.3f} nm = {kept[0] * 10:.2f} angstrom (true {d_true:.1f} nm)")
print(f"slopes: {s_psi:.4f} nm/deg psi, {s_delta:.4f} nm/deg Delta; rounding bound {rounding_bound:.4f} nm")
print(f"error for 0.02 deg psi, 0.05 deg Delta: {err_here:.3f} nm; worst in period"
      f" {err_grid.max():.3f} nm at d {grid[np.argmax(err_grid)]:.1f} nm")
print(f"rejected-root modulus over period: {partner_modulus.min():.4f} to {partner_modulus.max():.4f},"
      f" nearest to 1 at d {grid[nearest]:.1f} nm")
flip = both_roots(from_angles(psi, -delta), coef)
print(f"wrong sign of Delta: root moduli {abs(flip[0]):.4f}, {abs(flip[1]):.4f}")
print(f"self-crossings counted: oxide on Al {count_al}, film 2.0 between water and air {count_x}")
pc, tc = angles(rho_pair[0])
print(f"water/film/air, 25 deg: D {D_x:.2f} nm, d {d_pair[0]:.2f} and {d_pair[1]:.2f} nm"
      f" share psi {pc:.3f}, Delta {tc:.3f} deg")
print(f"metal-like scan: {scan_cross} self-crossing cases of {scan_total}")
print(f"lossless metal N=-7.6i: largest deviation of partner modulus from 1: {mirror_dev:.1e}")
print(f"absorbing film k={k_film}: exact data give d {best.real:.4f} nm")
for name, row in zip(("root 1", "root 2"), orders_r):
    print(f"  rounded data, {name}, m=0,1,2: " + "; ".join(f"{v:.3f}" for v in row) + " nm")
print("neglected effect: thickness shift, chosen and rejected modulus")
for name, idx, thick, angle in effects:
    Xe, Ye = both_roots(measured_rho(idx, thick, angle), coef)
    shift = (reduced_thickness(Xe, q1) - d_true + D / 2) % D - D / 2
    print(f"  {name}: {shift:+.3f} nm, {abs(Xe):.4f}, {abs(Ye):.4f}")
print("done: every assertion held")
```

Printed output:

```
random films: worst thickness error 1.1e-13 nm
wavelength 632.8 nm, angle 70.0 deg, film n 1.65, metal N (1.4-7.6j)
q1 = 1.35627, period D = 233.286 nm
a=r01p = -0.18585+0.00000j
b=r12p = 0.79999-0.44155j
c=r01s = -0.59722+0.00000j
ds=r12s = -0.88740+0.31392j
bare metal: psi 41.94 deg, Delta 143.73 deg
input pair: psi 49.96 deg, Delta 187.27 deg, rho = -1.18050-0.15060j
A, B, C = -0.48454+0.50906j, 0.28116+0.21425j, 0.89087+0.08994j
chosen root -0.96444-0.26425j, modulus 0.99998, arg -164.677 deg, reduced d 106.714 nm
rejected root 1.01944+0.76420j, modulus 1.27407, arg 36.856 deg, reduced d 209.403 nm
m=0: d 106.714 nm, field 24.36 MV/cm, at 60 deg psi 47.34, Delta 191.79 deg
m=1: d 340.000 nm, field 7.65 MV/cm, at 60 deg psi 46.49, Delta 210.54 deg
m=2: d 573.286 nm, field 4.54 MV/cm, at 60 deg psi 45.58, Delta 222.70 deg
gauge: 260 V at 7.5 MV/cm -> 346.7 nm, window 315.2 to 385.2 nm
kept 340.000 nm = 3400.00 angstrom (true 340.0 nm)
slopes: -0.0162 nm/deg psi, 0.1992 nm/deg Delta; rounding bound 0.0011 nm
error for 0.02 deg psi, 0.05 deg Delta: 0.010 nm; worst in period 0.456 nm at d 61.4 nm
rejected-root modulus over period: 1.0937 to 1.2775, nearest to 1 at d 220.7 nm
wrong sign of Delta: root moduli 1.0015, 1.2722
self-crossings counted: oxide on Al 0, film 2.0 between water and air 1
water/film/air, 25 deg: D 164.84 nm, d 51.97 and 112.87 nm share psi 35.417, Delta 180.000 deg
metal-like scan: 0 self-crossing cases of 1280
lossless metal N=-7.6i: largest deviation of partner modulus from 1: 6.7e-16
absorbing film k=0.01: exact data give d 340.0000 nm
  rounded data, root 1, m=0,1,2: 106.735-2.093j; 340.000-0.001j; 573.264+2.092j nm
  rounded data, root 2, m=0,1,2: 209.154+19.664j; 442.418+21.757j; 675.683+23.849j nm
neglected effect: thickness shift, chosen and rejected modulus
  film index 1.66: +3.224 nm, 0.9988, 1.2696
  metal index 1.5-7.4i: +0.225 nm, 0.9935, 1.2960
  angle 70.05 deg: -0.043 nm, 0.9998, 1.2748
  film k = 0.001: -0.005 nm, 0.9914, 1.3040
  outer 40% n=1.63, inner n=1.66: -0.094 nm, 1.0022, 1.2667
  2 nm half-void rough layer: -0.164 nm, 1.0000, 1.2742
done: every assertion held
```
